# Orbital and Pauli paramagnetism of a d band, estimated for vanadium: test program

```python
# Result under test: orbital (Kubo-Obata) susceptibility of a d band,
#   chi_orb = 40 NA muB^2 S(f)/W ~ 1.6 ln2 n(10-n) NA muB^2/W,
#   S(f) = -f ln f - (1-f) ln(1-f),  f = n/10,
# n = d electrons per atom, W = width of the equivalent rectangular band.
# It is compared with the Pauli term NA muB^2 N(EF), and with a k-summed
# five-orbital bcc model. Model energies are in units of W, and model
# susceptibilities per atom in units of muB^2/W, both spins included.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import gto, scf


def entropy(f):
    return -f * np.log(f) - (1 - f) * np.log(1 - f)


def parabola(n):
    return 1.6 * np.log(2) * n * (10 - n)


# Rectangular band: quadrature of 1/(empty energy - occupied energy).
# Squared variables remove the corner singularity at the Fermi level.
for f in (0.2, 0.4, 0.5):
    def integrand(v, u, f=f):
        return 4 * u * v * f * (1 - f) / (f * u**2 + (1 - f) * v**2)
    value = dblquad(integrand, 0, 1, 0, 1)[0]
    assert abs(value - entropy(f)) < 1e-5
for n in range(2, 9):
    ratio = 40 * entropy(n / 10) / parabola(n)
    assert 1 - 1e-12 <= ratio < 1.13

# Random real orbitals with independent uniform energies, explicit pair sum.
rng = np.random.default_rng(7)
samples = 100000
noise = rng.normal(size=(samples, 5, 5))
orbitals = np.linalg.eigh(noise + noise.transpose(0, 2, 1))[1]
lz_real = np.zeros((5, 5))        # L_z = i * lz_real in real d orbitals
lz_real[0, 1], lz_real[1, 0] = 2, -2
lz_real[2, 3], lz_real[3, 2] = 1, -1
strength = (orbitals.transpose(0, 2, 1) @ lz_real @ orbitals)**2
levels = rng.random((samples, 5))
pairs = (levels[:, :, None] < 0.4) & (levels[:, None, :] >= 0.4)
gaps = levels[:, None, :] - levels[:, :, None]
inverse_gap = np.where(pairs, 1 / np.where(pairs, gaps, 1), 0)
chi_random = 4 * np.sum(strength * inverse_gap) / samples
strength_random = 2 * np.sum(strength * pairs) / samples
# Statistical error is about one percent.
assert abs(chi_random / (40 * entropy(0.4)) - 1) < 0.04
assert abs(strength_random / (4 * 6 / 5) - 1) < 0.02

# Angular momentum matrices for l = 2, basis m = 2, 1, 0, -1, -2.
m_values = np.array([2, 1, 0, -1, -2])
l_plus = np.diag([np.sqrt(6 - m * (m + 1)) for m in (1, 0, -1, -2)], 1)
l_x = (l_plus + l_plus.T) / 2
l_y = (l_plus - l_plus.T) / 2j
l_z = np.diag(m_values)
identity = np.eye(5)

# bcc bonds, cubic lattice constant 1.
bonds = [np.array(s) / 2 for s in itertools.product((-1, 1), repeat=3)]
bonds += [s * axis for axis in np.eye(3) for s in (-1, 1)]
bonds = np.array(bonds)
V_SIGMA, V_PI, V_DELTA = -6.0, 4.0, -1.0
hoppings, second_moment = [], 0.0
for bond in bonds:
    length = np.linalg.norm(bond)
    x, y, z = bond / length
    axial = x * l_x + y * l_y + z * l_z
    a = axial @ axial
    p_sigma = (a - identity) @ (a - 4 * identity) / 4
    p_pi = -a @ (a - 4 * identity) / 3
    p_delta = a @ (a - identity) / 12
    decay = (np.sqrt(3) / 2 / length)**5
    hoppings.append(decay * (V_SIGMA * p_sigma + V_PI * p_pi
                             + V_DELTA * p_delta))
    second_moment += decay**2 * (V_SIGMA**2 + 2 * V_PI**2
                                 + 2 * V_DELTA**2) / 5
hoppings = np.array(hoppings) / np.sqrt(12 * second_moment)


def hamiltonian(k):
    phases = np.exp(1j * k @ bonds.T)
    return (phases @ hoppings.reshape(len(bonds), 25)).reshape(-1, 5, 5)


def mesh(size):
    # One octant of a cube that covers the zone uniformly.
    points = 2 * np.pi * (np.arange(size) + 0.5) / size
    grid = np.meshgrid(points, points, points, indexing="ij")
    return np.stack(grid, axis=-1).reshape(-1, 3)


def solve(k):
    energy, vec = np.linalg.eigh(hamiltonian(k))
    element = vec.conj().transpose(0, 2, 1) @ (m_values[:, None] * vec)
    return energy, np.abs(element)**2


KT = 0.01                         # thermal smearing in units of W


def fermi(energy, mu):
    return expit((mu - energy) / KT)


def find_mu(energy, n):
    def excess(mu):
        return 2 * fermi(energy, mu).sum() / len(energy) - n
    return brentq(excess, -2, 2)


def fermi_dos(energy, mu):
    f = fermi(energy, mu)
    return 2 * np.sum(f * (1 - f)) / KT / len(energy)


def orbital_chi(energy, l_squared, mu):
    f = fermi(energy, mu)
    gap = energy[:, None, :] - energy[:, :, None]
    drop = f[:, :, None] - f[:, None, :]
    close = np.abs(gap) < 1e-7
    slope = (f * (1 - f) / KT)[:, :, None]
    quotient = np.where(close, slope, drop / np.where(close, 1, gap))
    return 2 * np.sum(l_squared * quotient) / len(energy)


# Quenching of the orbital moment at a general k point.
single_energy, single_l2 = solve(np.array([[0.73, 1.91, 2.57]]))
assert np.min(np.diff(single_energy[0])) > 1e-6
assert np.max(np.diag(single_l2[0])) < 1e-16

# Field derivatives of the grand potential test both susceptibilities.
small_k = mesh(8)
small_energy, small_l2 = solve(small_k)
small_mu = find_mu(small_energy, 4)


def potential(energy):
    terms = np.logaddexp(0, (small_mu - energy) / KT)
    return -KT * np.sum(terms) / len(energy)


field = 3e-4
h_small = hamiltonian(small_k)
omega_zero = 2 * potential(small_energy)
omega_orb = [2 * potential(np.linalg.eigvalsh(h_small + s * field * l_z))
             for s in (-1, 1)]
chi_field = -(sum(omega_orb) - 2 * omega_zero) / field**2
chi_formula = orbital_chi(small_energy, small_l2, small_mu)
assert abs(chi_field / chi_formula - 1) < 2e-3
omega_spin = (potential(small_energy + field)
              + potential(small_energy - field))
pauli_field = -2 * (omega_spin - omega_zero) / field**2
assert abs(pauli_field / fermi_dos(small_energy, small_mu) - 1) < 2e-3

# Production mesh, with a coarser mesh as convergence test.
energy, l_squared = solve(mesh(44))
coarse_energy, coarse_l2 = solve(mesh(32))
assert abs(12 * np.mean(energy**2) - 1) < 1e-8
table = []
for n in range(2, 9):
    mu = find_mu(energy, n)
    chi = orbital_chi(energy, l_squared, mu)
    dos = fermi_dos(energy, mu)
    table.append((n, chi, parabola(n), dos))
    assert 0.5 < chi / (40 * entropy(n / 10)) < 2
    assert 0.5 < chi / parabola(n) < 2.2
N_D = 4
mu = find_mu(energy, N_D)
chi_v, dos_v = table[N_D - 2][1], table[N_D - 2][3]
coarse_mu = find_mu(coarse_energy, N_D)
coarse_chi = orbital_chi(coarse_energy, coarse_l2, coarse_mu)
coarse_dos = fermi_dos(coarse_energy, coarse_mu)
assert abs(coarse_chi / chi_v - 1) < 0.05
assert abs(coarse_dos / dos_v - 1) < 0.05
occupation = fermi(energy, mu)
weights = occupation[:, :, None] * (1 - occupation[:, None, :])
pair_strength = 2 * np.sum(weights * l_squared) / len(energy)
assert 0.5 < pair_strength / (N_D * (10 - N_D) / 5) < 2
assert chi_v / dos_v > 0.5        # the orbital term rivals the Pauli term

# Conversion to Gaussian molar units.
WIDTH = 7.0                       # eV, rough model input
TOTAL = 3e-4                      # cm^3/mol, rough measured size
mu_b = const.physical_constants["Bohr magneton"][0] * 1e3
unit = const.N_A * mu_b**2 / (const.e * 1e7)
simple_molar = unit * parabola(N_D) / WIDTH
entropy_molar = unit * 40 * entropy(N_D / 10) / WIDTH
lower_molar = unit * 0.8 * N_D * (10 - N_D) / WIDTH
orb_molar = unit * chi_v / WIDTH
pauli_molar = unit * dos_v / WIDTH

# Core diamagnetism of the free V5+ ion, restricted Hartree-Fock.
ion = gto.M(atom="V 0 0 0", charge=5, spin=0, basis="def2-tzvp", verbose=0)
hf = scf.RHF(ion)
hf.kernel()
assert hf.converged
r_squared = np.einsum("ij,ji->", ion.intor("int1e_r2"), hf.make_rdm1())
r_e = const.physical_constants["classical electron radius"][0] * 100
bohr = const.physical_constants["Bohr radius"][0] * 100
core_molar = -const.N_A * r_e * bohr**2 * r_squared / 6
assert abs(core_molar) < 0.25 * orb_molar

enh_wrong = (TOTAL - core_molar) / pauli_molar
enh_right = (TOTAL - core_molar - orb_molar) / pauli_molar
assert enh_right > 0 and enh_wrong / enh_right > 1.2

print(f"d electrons per atom n: {N_D}")
print(f"rough band width W: {WIDTH:.1f} eV")
print(f"smearing kT: {KT * WIDTH:.3f} eV")
print(f"Bohr magneton: {mu_b:.4e} erg/G")
print(f"NA muB^2 per eV: {unit:.4e} cm^3/mol")
print(f"S(0.4): {entropy(0.4):.4f}")
print(f"coefficient 1.6 ln2: {1.6 * np.log(2):.4f}")
print(f"harmonic mean gap at half filling: {1 / (4 * np.log(2)):.4f} W")
print(f"random-orbital chi, n=4: {chi_random:.2f} muB^2/W")
print(f"rectangular-band chi, n=4: {40 * entropy(0.4):.2f} muB^2/W")
print(f"rectangular orbital/Pauli ratio, n=4: {4 * entropy(0.4):.3f}")
print("bcc model, per atom: n, chi_orb and estimate (muB^2/W), N(EF) (1/W)")
for n, chi, estimate, dos in table:
    print(f"  {n}  {chi:.2f}  {estimate:.2f}  {dos:.2f}")
print(f"bcc edge-to-edge width on mesh: {np.ptp(energy):.3f} W")
print(f"bcc occupied-empty strength, n=4: {pair_strength:.3f}")
print(f"independent-occupation strength, n=4: {N_D * (10 - N_D) / 5:.3f}")
print(f"bcc harmonic mean gap, n=4: {2 * pair_strength / chi_v:.3f} W")
print(f"bcc N(EF), n=4: {dos_v / WIDTH:.3f} states/eV/atom")
print(f"orbital estimate with gap W/2: {lower_molar:.3e} cm^3/mol")
print(f"orbital estimate n(10-n): {simple_molar:.3e} cm^3/mol")
print(f"orbital estimate with S(f): {entropy_molar:.3e} cm^3/mol")
print(f"orbital term, bcc k-sum: {orb_molar:.3e} cm^3/mol")
print(f"bare Pauli term, bcc: {pauli_molar:.3e} cm^3/mol")
print(f"orbital/Pauli ratio, bcc: {orb_molar / pauli_molar:.3f}")
print(f"V5+ sum of <r^2>: {r_squared:.3f} bohr^2")
print(f"V5+ core diamagnetism: {core_molar:.3e} cm^3/mol")
print(f"rough total susceptibility: {TOTAL:.1e} cm^3/mol")
print(f"spin part after subtraction: "
      f"{TOTAL - core_molar - orb_molar:.3e} cm^3/mol")
print(f"enhancement, orbital term forgotten: {enh_wrong:.2f}")
print(f"enhancement, orbital term subtracted: {enh_right:.2f}")
print(f"Stoner product, orbital term forgotten: {1 - 1 / enh_wrong:.3f}")
print(f"Stoner product, orbital term subtracted: {1 - 1 / enh_right:.3f}")
print("checks complete")
```

Printed output:

```
d electrons per atom n: 4
rough band width W: 7.0 eV
smearing kT: 0.070 eV
Bohr magneton: 9.2740e-21 erg/G
NA muB^2 per eV: 3.2328e-05 cm^3/mol
S(0.4): 0.6730
coefficient 1.6 ln2: 1.1090
harmonic mean gap at half filling: 0.3607 W
random-orbital chi, n=4: 27.46 muB^2/W
rectangular-band chi, n=4: 26.92 muB^2/W
rectangular orbital/Pauli ratio, n=4: 2.692
bcc model, per atom: n, chi_orb and estimate (muB^2/W), N(EF) (1/W)
  2  13.11  17.74  14.67
  3  21.58  23.29  10.58
  4  32.45  26.62  2.96
  5  35.39  27.73  8.23
  6  34.53  26.62  19.36
  7  32.53  23.29  28.27
  8  22.30  17.74  21.64
bcc edge-to-edge width on mesh: 1.208 W
bcc occupied-empty strength, n=4: 7.641
independent-occupation strength, n=4: 4.800
bcc harmonic mean gap, n=4: 0.471 W
bcc N(EF), n=4: 0.423 states/eV/atom
orbital estimate with gap W/2: 8.867e-05 cm^3/mol
orbital estimate n(10-n): 1.229e-04 cm^3/mol
orbital estimate with S(f): 1.243e-04 cm^3/mol
orbital term, bcc k-sum: 1.499e-04 cm^3/mol
bare Pauli term, bcc: 1.367e-05 cm^3/mol
orbital/Pauli ratio, bcc: 10.964
V5+ sum of <r^2>: 8.948 bohr^2
V5+ core diamagnetism: -7.087e-06 cm^3/mol
rough total susceptibility: 3.0e-04 cm^3/mol
spin part after subtraction: 1.572e-04 cm^3/mol
enhancement, orbital term forgotten: 22.47
enhancement, orbital term subtracted: 11.50
Stoner product, orbital term forgotten: 0.955
Stoner product, orbital term subtracted: 0.913
checks complete
```
